# Phonon energy from the temperature dependence of a scattering rate: a program that tests the result

```python
"""
Result under test: if an absorption rate C*N(T) of one phonon mode grows by
R between T and 2T, the phonon energy is E = k_B*(2T)*ln(R-1).
For R = 4 and T = 150 K this gives about 28 meV.
N: Bose occupation; C: temperature-independent prefactor; x = E/(k_B*T).
Energies are in eV, lengths in nm, temperatures in K unless labelled otherwise.
The second part estimates effects neglected by the rule in a 2D silicon-like channel.
Screening is taken in its static, long-wavelength limit. Response at the actual
wave vector and phonon frequency can nearly remove the resulting energy shift or
reverse its sign, so the screened cases do not give the size of the real effect.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

KB = const.k / const.e
T_COLD, T_HOT = 150.0, 300.0
RATIO = 4.0
RATE_COLD = 1.0e12
MASS = 0.19
DISTANCE = 2.0
PERMITTIVITY = 7.8
ACOUSTIC_SHARE = 0.20
H2_2M = const.hbar**2 / (2 * MASS * const.m_e) / const.e * 1e18
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9
DOS = 1 / (np.pi * H2_2M)  # two valleys and two spins, per eV per nm^2


def bose(energy, temperature):
    return 1 / np.expm1(energy / (KB * temperature))


def occupation_sum(energy, temperature):
    """Mean quantum number from explicit Boltzmann weights."""
    n = np.arange(20000)
    weight = np.exp(-n * energy / (KB * temperature))
    return np.sum(n * weight) / np.sum(weight)


def ratio_sum(energy):
    return occupation_sum(energy, T_HOT) / occupation_sum(energy, T_COLD)


def inferred_energy(ratio):
    assert ratio > 2, "no single-mode energy exists for this ratio"
    return KB * T_HOT * np.log(ratio - 1)


energy = inferred_energy(RATIO)
n_cold, n_hot = bose(energy, T_COLD), bose(energy, T_HOT)

# Occupations and inversion against explicit sums and a numerical root.
for temperature in (T_COLD, T_HOT):
    assert np.isclose(occupation_sum(energy, temperature),
                      bose(energy, temperature), rtol=1e-10)
root = brentq(lambda e: ratio_sum(e) - RATIO, 0.002, 0.15, xtol=1e-14)
assert abs(root - energy) < 1e-10
assert abs(energy - 0.028) < 0.001
scan = np.array([ratio_sum(e) for e in np.linspace(0.0005, 0.12, 80)])
assert np.all(np.diff(scan) > 0) and scan[0] > 2
assert abs(ratio_sum(0.0002) - 2) < 0.01

# Sensitivity and a changed prefactor, both from numerical roots.
step = 0.001
upper = brentq(lambda e: ratio_sum(e) - RATIO - step, 0.002, 0.15, xtol=1e-14)
lower = brentq(lambda e: ratio_sum(e) - RATIO + step, 0.002, 0.15, xtol=1e-14)
sensitivity = KB * T_HOT / (RATIO - 1)
assert np.isclose((upper - lower) / (2 * step), sensitivity, rtol=1e-5)
factor = 1.1
shifted = brentq(lambda e: factor * ratio_sum(e) - RATIO, 0.002, 0.15)
energy_factor = KB * T_HOT * np.log(RATIO / factor - 1)
assert np.isclose(shifted, energy_factor, rtol=1e-8)

# Oscillator transition strengths from a sinc-grid Hamiltonian.
spacing = 0.12
index = np.arange(-100, 101)
position = spacing * index
difference = index[:, None] - index[None, :]
safe = np.where(difference == 0, 1, difference)
kinetic = np.where(difference == 0, np.pi**2 / 6,
                   (-1.0) ** np.abs(difference) / safe**2) / spacing**2
levels, states = np.linalg.eigh(kinetic + np.diag(position**2 / 2))
strength = (states.T @ (position[:, None] * states))**2
for temperature in (T_COLD, T_HOT):
    weights = np.exp(-(levels[:31] - levels[0]) * energy / (KB * temperature))
    weights /= weights.sum()
    down = sum(weights[n] * strength[n - 1, n] for n in range(1, 31))
    up = sum(weights[n] * strength[n + 1, n] for n in range(31))
    assert np.isclose(2 * down, bose(energy, temperature), rtol=1e-7)
    assert np.isclose(2 * up, bose(energy, temperature) + 1, rtol=1e-7)


def mean_total_rate(temperature):
    """Energy-averaged absorption plus emission rate, divided by C."""
    x = energy / (KB * temperature)
    n = bose(energy, temperature)
    below = quad(lambda u: n * np.exp(-u), 0, x)[0]
    above = quad(lambda u: (2 * n + 1) * np.exp(-u), x, np.inf)[0]
    return below + above


def mean_time(temperature):
    """Mobility-weighted relaxation time, multiplied by C."""
    x = energy / (KB * temperature)
    n = bose(energy, temperature)
    tail = (1 + x) * np.exp(-x)
    return (1 - tail) / n + tail / (2 * n + 1)


for temperature in (T_COLD, T_HOT):
    x = energy / (KB * temperature)
    n = bose(energy, temperature)
    assert np.isclose(mean_total_rate(temperature), 2 * n, rtol=1e-8)
    below = quad(lambda u: u * np.exp(-u) / n, 0, x)[0]
    above = quad(lambda u: u * np.exp(-u) / (2 * n + 1), x, np.inf)[0]
    assert np.isclose(below + above, mean_time(temperature), rtol=1e-8)
total_ratio = mean_total_rate(T_HOT) / mean_total_rate(T_COLD)
mobility_ratio = mean_time(T_COLD) / mean_time(T_HOT)


def reduced_level(density, temperature):
    """Chemical potential above the band edge, divided by k_B*T."""
    return np.log(np.expm1(density / (DOS * KB * temperature)))


def screening_wavevector(density, temperature):
    edge_filling = -np.expm1(-density / (DOS * KB * temperature))
    return 2 * np.pi * COULOMB / PERMITTIVITY * DOS * edge_filling


def remote_coupling(q, screening):
    return q * np.exp(-2 * q * DISTANCE) / (q + screening)**2


ANGLES = (np.arange(400) + 0.5) * 2 * np.pi / 400
NODES, NODE_WEIGHTS = np.polynomial.legendre.leggauss(200)


def angular_coupling(carrier_energy, screening):
    k_in = np.sqrt(carrier_energy / H2_2M)[:, None]
    k_out = np.sqrt((carrier_energy + energy) / H2_2M)[:, None]
    q = np.sqrt(k_in**2 + k_out**2 - 2 * k_in * k_out * np.cos(ANGLES))
    return remote_coupling(q, screening).mean(axis=1)


def mean_absorption(density, temperature, remote, screened):
    """Carrier-averaged absorption rate in arbitrary common units."""
    u = 20 * (NODES + 1)
    eta = reduced_level(density, temperature)
    filled = 1 / (np.exp(u - eta) + 1)
    x = energy / (KB * temperature)
    empty = 1 / (1 + np.exp(eta - u - x))
    coupling = np.ones_like(u)
    if remote:
        qs = screening_wavevector(density, temperature) if screened else 0.0
        coupling = angular_coupling(u * KB * temperature, qs)
    top = np.sum(NODE_WEIGHTS * filled * empty * coupling)
    return bose(energy, temperature) * top / np.sum(NODE_WEIGHTS * filled)


def absorption_ratio(density, remote, screened):
    return (mean_absorption(density, T_HOT, remote, screened)
            / mean_absorption(density, T_COLD, remote, screened))


# Blocking integral and screening against independent evaluations.
density_high, density_low = 0.01, 0.001
for temperature in (T_COLD, T_HOT):
    eta = reduced_level(density_high, temperature)
    x = energy / (KB * temperature)
    n = bose(energy, temperature)
    closed = n * (n + 1) * (1 - np.log1p(np.exp(eta - x))
                            / np.log1p(np.exp(eta)))
    numeric = mean_absorption(density_high, temperature, False, False)
    assert np.isclose(numeric, closed, rtol=1e-8)

    def sheet_density(level):
        integral = quad(lambda u: 1 / (np.exp(u - level) + 1), 0, 60)[0]
        return DOS * KB * temperature * integral

    assert np.isclose(sheet_density(eta), density_high, rtol=1e-7)
    slope = (sheet_density(eta + 1e-3) - sheet_density(eta - 1e-3)) / 2e-3
    direct = 2 * np.pi * COULOMB / PERMITTIVITY * slope / (KB * temperature)
    assert np.isclose(direct, screening_wavevector(density_high, temperature),
                      rtol=1e-5)

# Golden-rule sum over final wave vectors, with a narrow Gaussian delta.
start_energy = KB * T_HOT
start_k = np.sqrt(start_energy / H2_2M)
mesh = 0.003
axis = np.arange(-0.8, 0.8, mesh) + mesh / 2
kx, ky = np.meshgrid(axis, axis)
width = 0.001
mismatch = H2_2M * (kx**2 + ky**2) - start_energy - energy
delta = np.exp(-mismatch**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))
transfer = np.hypot(kx - start_k, ky)
plane_sum = np.sum(delta * remote_coupling(transfer, 0.0)) * mesh**2
angle_result = (np.pi / H2_2M
                * angular_coupling(np.array([start_energy]), 0.0)[0])
# Finite delta width shifts the sum by order (width/energy)^2.
assert np.isclose(plane_sum, angle_result, rtol=0.01)

remote_ratio = absorption_ratio(1e-6, True, False)
blocking_ratio = absorption_ratio(density_high, False, False)
screen_low_ratio = absorption_ratio(density_low, True, True)
screen_high_ratio = absorption_ratio(density_high, True, True)
acoustic_ratio = 1 / ((1 - ACOUSTIC_SHARE) / RATIO + ACOUSTIC_SHARE / 2)

rate_hot = RATE_COLD * n_hot / n_cold
prefactor = RATE_COLD / n_cold
mobility_unit = const.e / (MASS * const.m_e) * 1e4

print(f"Lower and upper temperature: {T_COLD:.0f}, {T_HOT:.0f} K")
print(f"Given rate ratio: {RATIO:.2f}")
print(f"Thermal energy at 150 K: {KB*T_COLD*1e3:.3f} meV")
print(f"Thermal energy at 300 K: {KB*T_HOT*1e3:.3f} meV")
print(f"E/(k_B T) at 300 K: {energy/(KB*T_HOT):.4f}")
print(f"Inferred phonon energy: {energy*1e3:.2f} meV")
print(f"Inferred phonon energy: {energy*const.e:.3e} J")
print(f"Energy from numerical root: {root*1e3:.2f} meV")
print(f"Bose occupation at 150 K: {n_cold:.4f}")
print(f"Bose occupation at 300 K: {n_hot:.4f}")
print(f"Occupation ratio near zero phonon energy: {ratio_sum(0.0002):.3f}")
print(f"Sensitivity dE/dR: {sensitivity*1e3:.3f} meV per unit ratio")
print(f"Energy shift for 10% ratio error: {sensitivity*0.1*RATIO*1e3:.2f} meV")
print(f"Energy if prefactor grows by 10%: {energy_factor*1e3:.2f} meV")
print(f"Absorption rate at 150 K: {RATE_COLD:.2e} 1/s")
print(f"Absorption rate at 300 K: {rate_hot:.2e} 1/s")
print(f"Prefactor C: {prefactor:.2e} 1/s")
print(f"Channel mass: {MASS:.2f} electron masses")
print(f"Carrier-oxide distance: {DISTANCE:.1f} nm")
print(f"Mean relative permittivity: {PERMITTIVITY:.1f}")
for temperature, rate in ((T_COLD, RATE_COLD), (T_HOT, rate_hot)):
    fraction = np.exp(-energy / (KB * temperature))
    mobility = mobility_unit * mean_time(temperature) / prefactor
    print(f"{temperature:.0f} K, carriers able to emit: {100*fraction:.1f} %")
    print(f"{temperature:.0f} K, mobility, absorption only: "
          f"{mobility_unit/rate:.0f} cm2/Vs")
    print(f"{temperature:.0f} K, mobility with emission: {mobility:.0f} cm2/Vs")
    for density in (density_low, density_high):
        qs = screening_wavevector(density, temperature)
        print(f"{temperature:.0f} K, {density*1e14:.0e} cm^-2, "
              f"screening wave vector: {qs:.3f} 1/nm")
print(f"Phonon wave vector sqrt(2mE)/hbar: {np.sqrt(energy/H2_2M):.3f} 1/nm")
print(f"Mean total-rate ratio with emission: {total_ratio:.3f}")
print(f"Acoustic share at 300 K: {100*ACOUSTIC_SHARE:.0f} %")
print("Ratio, and energy the simple rule would return (static screening):")
cases = (("mobility used as rate", mobility_ratio),
         ("remote coupling, dilute", remote_ratio),
         ("Pauli blocking, 1e12 cm^-2", blocking_ratio),
         ("remote+screening+blocking, 1e11 cm^-2", screen_low_ratio),
         ("remote+screening+blocking, 1e12 cm^-2", screen_high_ratio),
         ("acoustic admixture", acoustic_ratio))
for label, ratio in cases:
    print(f"  {label}: {ratio:.3f}, {inferred_energy(ratio)*1e3:.1f} meV")
print("all tests passed")
```

Output:

```
Lower and upper temperature: 150, 300 K
Given rate ratio: 4.00
Thermal energy at 150 K: 12.926 meV
Thermal energy at 300 K: 25.852 meV
E/(k_B T) at 300 K: 1.0986
Inferred phonon energy: 28.40 meV
Inferred phonon energy: 4.550e-21 J
Energy from numerical root: 28.40 meV
Bose occupation at 150 K: 0.1250
Bose occupation at 300 K: 0.5000
Occupation ratio near zero phonon energy: 2.008
Sensitivity dE/dR: 8.617 meV per unit ratio
Energy shift for 10% ratio error: 3.45 meV
Energy if prefactor grows by 10%: 25.06 meV
Absorption rate at 150 K: 1.00e+12 1/s
Absorption rate at 300 K: 4.00e+12 1/s
Prefactor C: 8.00e+12 1/s
Channel mass: 0.19 electron masses
Carrier-oxide distance: 2.0 nm
Mean relative permittivity: 7.8
150 K, carriers able to emit: 11.1 %
150 K, mobility, absorption only: 9257 cm2/Vs
150 K, mobility with emission: 6297 cm2/Vs
150 K, 1e+11 cm^-2, screening wave vector: 0.088 1/nm
150 K, 1e+12 cm^-2, screening wave vector: 0.710 1/nm
300 K, carriers able to emit: 33.3 %
300 K, mobility, absorption only: 2314 cm2/Vs
300 K, mobility with emission: 1100 cm2/Vs
300 K, 1e+11 cm^-2, screening wave vector: 0.044 1/nm
300 K, 1e+12 cm^-2, screening wave vector: 0.398 1/nm
Phonon wave vector sqrt(2mE)/hbar: 0.376 1/nm
Mean total-rate ratio with emission: 4.000
Acoustic share at 300 K: 20 %
Ratio, and energy the simple rule would return (static screening):
  mobility used as rate: 5.724, 40.1 meV
  remote coupling, dilute: 3.914, 27.6 meV
  Pauli blocking, 1e12 cm^-2: 3.955, 28.0 meV
  remote+screening+blocking, 1e11 cm^-2: 4.757, 34.2 meV
  remote+screening+blocking, 1e12 cm^-2: 6.950, 46.1 meV
  acoustic admixture: 3.333, 21.9 meV
all tests passed
```
